# Merged and open spacers in a mixed-width pattern

## Problem

Silicon mandrels with vertical walls and flat tops stand on a flat floor. They are long in one direction, so the cross-section suffices. A SiN film is deposited over them, etched back vertically, and used as a hard mask after the mandrels have been removed. The pattern contains a narrow gap and a wide gap between neighbouring mandrels.

| Quantity | Symbol | Value |
|---|---|---|
| Mandrel height | $H$ | 45 nm |
| Film thickness on a flat surface | $t$ | 10 nm |
| Narrow gap | $g$ | 18 nm |
| Wide gap | $w$ | 34 nm |
| Over-etch fraction (assumed) | $f$ | 0.2 |
| Least height required of the merged line | $h_\mathrm{req}$ | 38 nm |

Use these premises:

- **Deposition.** The film is ideally conformal: it occupies all points outside the original solid whose distance from that solid is at most $t$.
- **Etch.** The top of every film column is lowered by the same depth $d=t(1+f)$. The etch removes nothing sideways and does not attack silicon or the floor.
- **Mandrel removal.** The mandrels are removed without changing the SiN.

Heights are measured from the floor. The required height applies to the lowest point on the top of the merged line.

**(a)** Determine which gap is filled by the film, and give the widths of the lines that remain in each gap.

**(b)** Derive the height $h$ of the seam in the middle of the filled gap after the etch.

**(c)** Calculate $h$ and decide whether the merged line meets the requirement.

**(d)** Derive the widest gap that meets the requirement at the given $H$, $t$ and $f$, and calculate it.

**(e)** The gap must stay at $g$. Find the largest over-etch fraction that meets the requirement at the given film thickness.

**(f)** The gap and the over-etch fraction must both stay at their given values. Find the least film thickness that meets the requirement, and state what it does to the line widths.

## Solution

### (a) Filled and open gaps

A point inside a gap of width $g$, at a height between 0 and $H$, lies at most $g/2$ from the nearer wall. If $g/2<t$, every such point belongs to the film, and the gap is filled without a void. The condition for merging is therefore

$$g<2t .$$

Here $2t=20\ \mathrm{nm}$. The narrow gap of 18 nm is filled, whereas the wide gap of 34 nm stays open.

In the wide gap, each wall carries a film of width $t$. The floor between the two films carries a layer of thickness $t$, which the etch removes because $d>t$. The results are:

- narrow gap: one merged line of width $g=18\ \mathrm{nm}$;
- wide gap: two lines of width $t=10\ \mathrm{nm}$ each, separated by a space of
$$w-2t=34\ \mathrm{nm}-20\ \mathrm{nm}=14\ \mathrm{nm}.$$

### (b) Seam height

**Profile after deposition.** Put $x=0$ in the middle of the narrow gap, so that the upper mandrel corners lie at $x=\pm g/2$, $z=H$. For a point above the gap, with $|x|<g/2$ and $z>H$, the nearest point of the mandrels is the nearer upper corner. The floor is farther away than $t$, because $z>H>t$. The film surface is the set of points at distance $t$ from that corner:

$$\left(\frac g2-|x|\right)^2+(z-H)^2=t^2 .$$

The upper branch is

$$z_0(x)=H+\sqrt{t^2-\left(\frac g2-|x|\right)^2}.$$

At $|x|=g/2$ this gives $H+t$, which joins the flat film surface above the mandrels.

**Check of conformality.** A surface that grows along its own normal by $\mathrm dt$ rises vertically by $\sqrt{1+(\partial z_0/\partial x)^2}\,\mathrm dt$. With $p=g/2-|x|$, the profile gives

$$\frac{\partial z_0}{\partial t}=\frac{t}{\sqrt{t^2-p^2}},\qquad
\sqrt{1+\left(\frac{\partial z_0}{\partial x}\right)^2}
=\sqrt{1+\frac{p^2}{t^2-p^2}}=\frac{t}{\sqrt{t^2-p^2}} .$$

The two sides agree, so the profile advances at equal speed along its normal.

**Lowest point.** For $0<x<g/2$ the slope is

$$\frac{\partial z_0}{\partial x}=\frac{g/2-x}{\sqrt{t^2-(g/2-x)^2}}>0 .$$

The surface rises from the middle towards the right-hand mandrel and, by symmetry, towards the left-hand one. Its lowest point is the seam at $x=0$:

$$z_0(0)=H+\sqrt{t^2-\frac{g^2}{4}} .$$

**Etch.** Every column loses the depth $d=t(1+f)$. The order of heights is unchanged, and the seam remains the lowest point. Its height becomes

$$\boxed{\,h=H-t(1+f)+\sqrt{t^2-\frac{g^2}{4}}\,},\qquad 0<g<2t,\quad H>t,$$

provided that the resulting $h$ is positive. The square root is the height by which the merged film stood above the mandrel tops at the seam before the etch.

### (c) Numerical seam height

The etch depth is

$$d=10\ \mathrm{nm}\times(1+0.2)=12.00\ \mathrm{nm}.$$

The initial rise of the seam above the mandrel tops is

$$r=\sqrt{(10\ \mathrm{nm})^2-\frac{(18\ \mathrm{nm})^2}{4}}
=4.36\ \mathrm{nm}.$$

Hence

$$h=45\ \mathrm{nm}-12.00\ \mathrm{nm}+4.36\ \mathrm{nm}
=37.36\ \mathrm{nm}.$$

This is below $h_\mathrm{req}=38\ \mathrm{nm}$. The merged line fails the requirement by

$$h_\mathrm{req}-h=0.64\ \mathrm{nm}.$$

The top of the line is not flat. Next to the mandrel walls its height is

$$H+t-d=H-ft=43.00\ \mathrm{nm},$$

so the seam lies 5.64 nm below the shoulders. A height taken at the shoulders would pass the line, although its middle is too low.

### (d) Widest usable gap

Define the initial rise that the requirement demands:

$$u=h_\mathrm{req}-H+t(1+f).$$

The condition $h\ge h_\mathrm{req}$ then reads

$$\sqrt{t^2-\frac{g^2}{4}}\ge u .$$

Three cases follow:

1. If $u\le0$, every merged gap, $0<g<2t$, meets the requirement.
2. If $0<u<t$, both sides may be squared, and the widest gap is
$$\boxed{\,g_\mathrm{max}=2\sqrt{t^2-u^2}\,}.$$
3. If $u\ge t$, no gap of positive width meets it.

With the given data,

$$u=38\ \mathrm{nm}-45\ \mathrm{nm}+12.00\ \mathrm{nm}
=5.00\ \mathrm{nm}.$$

This lies between 0 and $t$, so the second case applies:

$$g_\mathrm{max}=2\sqrt{(10\ \mathrm{nm})^2-(5.00\ \mathrm{nm})^2}
=17.32\ \mathrm{nm}.$$

The given gap is too wide by 0.68 nm. It satisfies the merging condition $g<2t$ but not the height condition $g\le g_\mathrm{max}$.

The local sensitivity follows from differentiating $h$ at fixed $H$, $t$ and $f$:

$$\frac{\partial h}{\partial g}=-\frac{g}{4\sqrt{t^2-g^2/4}}
=-\frac{18\ \mathrm{nm}}{4\times 4.36\ \mathrm{nm}}
=-1.03.$$

At the given gap, the seam height therefore changes by −1.03 nm per nanometre of added gap, to first order.

### (e) Largest over-etch fraction

Set $h=h_\mathrm{req}$ in the result of part (b) and solve for $f$:

$$f_\mathrm{max}=\frac{H-h_\mathrm{req}+\sqrt{t^2-g^2/4}}{t}-1 .$$

Since $h$ falls as $f$ rises, this value is the upper limit. Numerically,

$$f_\mathrm{max}=\frac{45\ \mathrm{nm}-38\ \mathrm{nm}+4.36\ \mathrm{nm}}{10\ \mathrm{nm}}-1
=0.136.$$

The limit is positive, so the etch can still clear the film of thickness $t$ from the mandrel tops and from the floor of the wide gap. The depth left for over-etching at this limit is

$$f_\mathrm{max}\,t=1.36\ \mathrm{nm},$$

compared with $ft=2.00\ \mathrm{nm}$ in the original process. The line widths found in part (a) do not change.

### (f) Least film thickness

A thicker film raises the seam before the etch, but at fixed $f$ it also demands a deeper etch. Both effects must be kept. Write

$$a=\frac g2,\qquad q=1+f,\qquad D=H-h_\mathrm{req}.$$

The requirement becomes

$$\sqrt{t^2-a^2}\ge qt-D .$$

For a merged gap $t>a$. The data give $D=7.00\ \mathrm{nm}$ and $qa=10.80\ \mathrm{nm}$. Thus $qt-D>qa-D>0$, and squaring preserves the inequality:

$$(q^2-1)t^2-2qDt+D^2+a^2\le0 .$$

Because $q>1$, the permitted thicknesses lie between the two roots of this quadratic. At $t=a$ its left side equals $(qa-D)^2>0$, so $a$ lies outside that interval. The midpoint of the roots is

$$\frac{qD}{q^2-1}=19.09\ \mathrm{nm}>a,$$

which places both roots above $a$. The smaller root is therefore the least thickness:

$$t_\mathrm{min}=\frac{qD-\sqrt{D^2-(q^2-1)a^2}}{q^2-1}
=10.78\ \mathrm{nm}.$$

Substitution into the seam formula confirms the result:

$$h=45\ \mathrm{nm}-12.94\ \mathrm{nm}
+5.94\ \mathrm{nm}
=38.00\ \mathrm{nm}.$$

The merged line keeps its width $g=18\ \mathrm{nm}$. Each line in the wide gap widens from 10 nm to 10.78 nm, and the space between them shrinks to

$$w-2t_\mathrm{min}=12.43\ \mathrm{nm}.$$

The wide gap remains open. Thickening the film thus repairs the merged line at the cost of changing the single-spacer lines, whereas the reduced over-etch of part (e) leaves both widths unchanged.

## Final answers

| Part | Result |
|---|---|
| (a) | Narrow gap merges; line widths 18 nm and 10 nm |
| (b) | $h=H-t(1+f)+\sqrt{t^2-g^2/4}$ |
| (c) | $h=37.36\ \mathrm{nm}$; requirement not met |
| (d) | $g_\mathrm{max}=17.32\ \mathrm{nm}$ |
| (e) | $f_\mathrm{max}=0.136$ |
| (f) | $t_\mathrm{min}=10.78\ \mathrm{nm}$; single-spacer lines widen to the same value |